# Small-q Cell Integration of Two-Dimensional Screening and Its Grid Error

## The form fixed by dimensions

In atomic units an energy between unit charges is an inverse length. Consider a two-dimensional semiconductor whose screening at small in-plane wave vector $q$ is described by one length $r_0$, and a wave-vector grid of spacing $\delta$. The energy contributed by the grid cell around $q=0$ can depend only on these two quantities, so for a given cell shape it must be

$$E_0=\frac{1}{r_0}\,G(r_0\delta).$$

As $r_0\to0$ the screening disappears and $r_0$ must drop out, which requires $G(x)\propto x$ at small $x$. On a fine grid, $r_0\delta\ll1$, the contribution of this single cell therefore shrinks as $\delta$, not as its area $\delta^2$. This slow decrease makes the treatment of the cell important.

The length $r_0$ comes from the sheet polarizability. In an undoped layer a static potential $V$ induces a dipole density $-\alpha\nabla V$ and hence a charge density $\alpha\nabla^2V$, which is $-\alpha q^2V$ in Fourier space. A sheet charge $\rho$ in surroundings of mean dielectric constant $\kappa$ produces the potential $2\pi\rho/(\kappa q)$. For a unit external charge,

$$V=\frac{2\pi}{\kappa q}\left(1-\alpha q^2V\right)
\quad\Rightarrow\quad
W(q)\equiv V=\frac{2\pi}{q(\kappa+rq)},\qquad r=2\pi\alpha .$$

The dielectric function is thus $\epsilon=\kappa+rq$. If the layer is anisotropic, $r$ depends on the direction $\phi$ of $\mathbf q$ as $r_x\cos^2\phi+r_y\sin^2\phi$ along principal axes. The derivation assumes no free carriers, wavelengths long compared with the layer thickness, and no interaction between periodically repeated layers.

For a free-standing layer $\epsilon(0)=1$: there is no screening at the point $q=0$. Away from it $\epsilon$ rises quickly, and one value cannot represent the cell once $r_0\delta$ is of order one or larger.

## The cell integral

Let the cell have area $A$ and let $Q(\phi)$ be the distance from its centre to its boundary. In polar coordinates the factor $q$ in $d^2q=q\,dq\,d\phi$ cancels the Coulomb singularity:

$$\int_0^{Q}q\,dq\,\frac{2\pi}{q(\kappa+rq)}=\frac{2\pi}{r}\ln\!\left(1+\frac{rQ}{\kappa}\right).$$

The cell average is therefore

$$\overline W=\frac{2\pi}{A}\oint d\phi\,\frac{1}{r(\phi)}\ln\!\left[1+\frac{r(\phi)Q(\phi)}{\kappa}\right].\qquad(1)$$

The angular integrand is smooth within each straight side of the cell, so a few Gauss points per side suffice for moderate anisotropy. On the hexagonal $N=12$ cell defined below, with $a=3.2$ Å and $\kappa=1$, four points per side give a relative error near $10^{-7}$ for $r_x=60$ Å, $r_y=25$ Å, but only about $10^{-4}$ for $r_x=100$ Å, $r_y=10$ Å; strongly anisotropic layers need more points.

For a hexagonal lattice of constant $a$ and an $N\times N$ grid,

$$\delta=\frac{4\pi}{\sqrt3Na},\qquad A=\frac{\sqrt3}{2}\delta^2,\qquad Q=\frac{\delta}{2\cos\phi}\quad(|\phi|\le\pi/6),$$

with $\phi$ measured from the normal of each side. Formula (1) was tested against Cartesian quadrature of $W$ for $r_0=40$ Å, $\kappa=1$ at $N=12$ and $96$, and for $r_x=60$ Å, $r_y=25$ Å, $\kappa=2$ at $N=12$, all with $a=3.2$ Å. The relative differences were below $10^{-6}$.

Replacing the hexagon by a disc of equal area, $R=\sqrt{A/\pi}$, gives for $\kappa=1$

$$E_0=\frac{A\overline W}{4\pi^2}\simeq\frac{1}{r_0}\ln(1+r_0R).\qquad(2)$$

This displays the function $G$: linear for a fine grid and logarithmic for a coarse one.

## A benchmark and four central cells

To measure convergence, take the screened self-interaction of a Gaussian charge of width $s$, with $\kappa=1$ and isotropic $r_0$:

$$U=\int\!\frac{d^2q}{(2\pi)^2}\,W(q)F(q)=\int_0^\infty\!dq\,\frac{e^{-q^2s^2}}{1+r_0q},\qquad F=e^{-q^2s^2}.$$

The integral runs over the whole plane, that is, over all grid points plus reciprocal-lattice vectors, with screening taken as diagonal in those vectors. The grid value is

$$U_N=\frac{A}{4\pi^2}\Big[\sum_{\mathbf q\ne0}W(q)F(q)+w_0\Big].$$

Four choices of $w_0$ are compared first:

- **Omitted cell:** $w_0=0$.
- **Single point:** $w_0=W(q_0)$ at a small fixed $q_0$.
- **Bare average:** the cell average of $2\pi/q$, multiplied by the single value $\epsilon^{-1}(0)=1$.
- **Analytic cell:** $w_0=\overline W$.

## Error on a fine grid

The sum without its central point is analysed with a Mellin transform. Write $f=WF$ and $\tilde f(u)=\int_0^\infty f(q)q^{u-1}dq$, so that $f(q)=\frac{1}{2\pi i}\int\tilde f(u)q^{-u}du$ along a line with $\mathrm{Re}\,u>2$. Let $Z(u)=\sum'|\mathbf n|^{-u}$ be the sum over a triangular lattice of unit spacing without the origin. Then

$$A\sum_{\mathbf q\neq0}f=\frac{A}{2\pi i}\int\tilde f(u)\,\delta^{-u}Z(u)\,du .$$

Move the line to the left and collect the poles.

The lattice has one point per area $\sqrt3/2$, so $Z$ has a pole at $u=2$ with residue $2\pi/(\sqrt3/2)$. Since $A\delta^{-2}=\sqrt3/2$, this pole contributes $2\pi\tilde f(2)=\int f\,d^2q$, the desired integral. If $f=\sum_pc_pq^p$ at small $q$, then $\tilde f$ has poles at $u=-p$ with residues $c_p$. Hence

$$A\sum_{\mathbf q\neq0}f-\int f\,d^2q\;\sim\;A\sum_pc_p\,\delta^p\,Z(-p).\qquad(3)$$

Two values of $Z$ follow without calculation. For a pure Gaussian the complete lattice sum, origin included, converges to the integral faster than any power of $\delta$, by Poisson summation. Equation (3) must then reproduce just the missing central term, so $Z(0)=-1$ and $Z(-2)=0$.

For $Z(1)$, write $|\mathbf n|^2=i^2+ij+j^2$, the norm of an Eisenstein integer. These integers have six units and unique factorization. The prime 3 ramifies, primes of the form $3k+1$ split in two, and primes $3k+2$ stay prime with norm $p^2$. The product over primes is then

$$Z(u)=6\,\zeta(u/2)\,L(u/2),\qquad L(t)=1-2^{-t}+4^{-t}-5^{-t}+\dots,$$

and $M\equiv-Z(1)=4.2134$.

The integrand expands as

$$WF=2\pi\left[\frac1q-r_0+(r_0^2-s^2)q+\dots\right].$$

Inserting the first two terms in (3) and dividing by $4\pi^2$ gives the error of the omitted cell:

$$U_N-U=\frac{A}{2\pi}\left[-\frac M\delta+r_0+O(\delta)\right]=-\frac{M}{Na}+\frac{2\pi r_0}{N^2A_{uc}}+\dots\qquad(4)$$

Here $A/(2\pi\delta)=\sqrt3\,\delta/(4\pi)=1/(Na)$, and $A=4\pi^2/(N^2A_{uc})$ with $A_{uc}$ the area of the crystal's unit cell.

Now expand (1) for $\kappa=1$, using $\ln(1+r_0Q)/r_0=Q-r_0Q^2/2+\dots$ and $\oint Q^2d\phi/2=A$:

$$\overline W=2\pi\left[\frac m\delta-r_0+\dots\right],\qquad \frac m\delta=\frac1A\oint Q\,d\phi .$$

The hexagon consists of twelve equal angular pieces, so

$$\oint Q\,d\phi=6\delta\int_0^{\pi/6}\frac{d\phi}{\cos\phi}=6\delta\ln\sqrt3=3\delta\ln3,$$

and $m=2\sqrt3\ln3=3.8057$. Adding $A\overline W/4\pi^2$ to (4) cancels the $r_0$ term. The bare average supplies only $m/\delta$ and leaves that term in place:

$$\text{analytic cell: }-\frac{M-m}{Na},\qquad
\text{bare average: }-\frac{M-m}{Na}+\frac{2\pi r_0}{N^2A_{uc}}.\qquad(5)$$

Exact treatment of the central cell thus does not change the leading order, which remains $1/N$. It reduces the coefficient from $4.213$ to $0.408$, a factor of about ten. The remainder comes from the other cells, where $W$ is still represented by its central value. Since $\nabla^2q^{-p}=p^2q^{-p-2}>0$, the average of $q^{-p}$ over such a cell exceeds its central value, to leading order in the cell size. The sum is therefore too small.

These laws were tested by direct summation at $r_0=2$ Å, $N=96$, $a=3.2$ Å, $s=1.5$ Å. The omitted-cell error agreed with (4) within 0.5%, and the other two agreed with (5) within 1%.

## Error on a coarse grid

For the values $a=3.2$ Å and $r_0=40$ Å used below, $r_0\delta>1$ on every grid up to $N=90$. When $r_0\delta\gg1$ while $s\delta\ll1$, all cells except the central one see $W\simeq2\pi/(r_0q^2)$. The analytic-cell error is then the sum over outer cells minus the integral over them. Both diverge logarithmically at large $q$ without $F$, but their difference is determined by cells near the centre, where $F\simeq1$. Replace $q^{-2}$ by $q^{-u}$ with $u>2$ and let $u\to2$. In units of $\delta$, with $\hat Q=Q/\delta$,

$$\int_{\rm outside}\frac{d^2x}{x^u}=\oint\frac{\hat Q^{2-u}}{u-2}d\phi=\frac{2\pi}{u-2}-\oint\ln\hat Q\,d\phi+\dots$$

For the sum, use $\zeta(u/2)=2/(u-2)+\gamma+\dots$, with $\gamma$ Euler's constant, and $L(u/2)=L(1)+\tfrac12(u-2)L'(1)+\dots$. The known residue fixes $6(\sqrt3/2)L(1)=\pi$, so

$$\frac{\sqrt3}{2}Z(u)=\frac{2\pi}{u-2}+\pi\left[\gamma+\frac{L'(1)}{L(1)}\right]+\dots$$

The poles cancel in the difference. With the prefactor $2\pi/(4\pi^2r_0)=1/(2\pi r_0)$,

$$U_N-U\to-\frac{K}{r_0},\quad K=\frac{1}{2\pi}\left\{-\oint\ln\hat Q\,d\phi-\pi\left[\gamma+\frac{L'(1)}{L(1)}\right]\right\}=0.1734 .\qquad(6)$$

In this limit the error does not depend on $N$. It falls only slowly as the grid is refined: with $s\delta\ll1$ it is still about 80% of the plateau value at $r_0\delta=10$, and about 28% at $r_0\delta=1$. A grid sum at $r_0=10^5$ Å, $N=96$, with $a$ and $s$ as before, agreed with $K$ within 1%.

## Removing the remainder

The outer cells can be corrected through the central weight. Choose an auxiliary Gaussian $g=e^{-q^2\sigma^2}$ and fix $w_0$ so that the grid integrates $W_{\rm lin}g$ without error, where $W_{\rm lin}=2\pi/[q(1+r_0q)]$:

$$\frac{A}{4\pi^2}w_0=\int_0^\infty\frac{e^{-q^2\sigma^2}}{1+r_0q}dq-\frac{A}{4\pi^2}\sum_{\mathbf q\neq0}W_{\rm lin}\,g .\qquad(7)$$

The error is now that of the punctured sum for $WF-W_{\rm lin}g$. In the linear model, $W=W_{\rm lin}$, this function is $W(F-g)$ and starts as $2\pi(\sigma^2-s^2)q$, and (3) gives

$$U_N-U\simeq\frac{A\delta}{2\pi}(\sigma^2-s^2)Z(-1)\propto N^{-3}\qquad(r_0\delta\ll1).$$

For $r_0\delta\gg1$ the function is nearly the constant $2\pi(\sigma^2-s^2)/r_0$ at the first grid points, but zero at the origin. The missing central value costs about $-A(\sigma^2-s^2)/(2\pi r_0)$, which decreases as $N^{-2}$. At $r_0=2$ Å and $\sigma=3$ Å, doubling $N$ from 48 to 96 reduced the error by a factor of 8.00, as the cubic law requires.

## Worked example

Take $a=3.2$ Å, $r_0=40$ Å and, for later use, a thickness $d=6$ Å. These are round values, roughly typical of free-standing monolayer MoS$_2$. The width $s=1.5$ Å is a model choice, and $\sigma=3$ Å is held fixed. Energies in atomic form are multiplied by $e^2/4\pi\varepsilon_0=14.40$ eV Å.

For $N=12$, $\delta=4\pi/(\sqrt3\times12\times3.2)=0.1889$ Å$^{-1}$ and $A=0.03092$ Å$^{-2}$. The equal-area radius is $R=0.0992$ Å$^{-1}$, so (2) gives

$$E_0\simeq\frac{14.40}{40}\ln(1+40\times0.0992)=0.360\times1.603=0.577\ \text{eV}.$$

The hexagon gives $\overline W=736.3$ eV Å$^2$ and also $E_0=0.577$ eV; the disc is higher by less than 0.1%. The bare average gives $14.40\times3.806/(12\times3.2)=1.427$ eV, about 2.5 times the screened value for this cell.

The benchmark is $U=1.100$ eV. Errors $U_N-U$ in eV are:

| $N$ | omitted | bare | analytic | auxiliary |
|---:|---:|---:|---:|---:|
| 12 | −0.622 | 0.805 | −0.045 | −0.0080 |
| 48 | −0.275 | 0.082 | −0.027 | −0.0002 |
| 192 | −0.089 | 0.0004 | −0.009 | −0.000005 |
| 384 | −0.047 | −0.0022 | −0.005 | −0.000001 |

At $N=12$ the analytic cell is wrong by 4% of $U$, against 73% for the bare average. The analytic-cell error hardly moves on the coarse grids: it is $-0.042$ eV at $N=6$ and $-0.038$ eV at $N=24$. Formula (6) gives $-0.062$ eV for the ideal plateau. The computed values are smaller in magnitude. The conditions for (6) are met only roughly here: $r_0\delta$ is only 15 to 4 on these grids, and on the coarsest one $s\delta$ is not small either. Between $N=192$ and $384$ the decay exponent is 0.95, close to the predicted 1.

The literal single point at $q_0=0.001$ Å$^{-1}$ is wrong by 67.5 eV at $N=12$, since it assigns a near-singular value to the whole cell. Moving it to $0.01$ Å$^{-1}$ gives errors of 0.83, 0.04 and −0.08 eV at $N=24$, 48 and 96. The small middle value is a sign change, not convergence. The bare average behaves similarly: the two leading terms in (5) cancel near $N=222$, and the full grid error, which also contains higher orders since $r_0\delta\approx0.4$ there, changes sign near $N=202$. At $N=192$ and $384$ the bare average is therefore closer to $U$ than the analytic cell. As $N$ grows further both approach the same $1/N$ law.

## Finite thickness and real layers

If a more complete $W$ is known at every nonzero $q$, the linear law is needed only at the centre. A dielectric slab of constant $\varepsilon$ and thickness $d$ provides a test of this case. For a unit charge in its middle plane, the potential inside is $(2\pi/\varepsilon q)[e^{-q|z|}+C\cosh qz]$, and outside it decays as $e^{-q|z|}$. Continuity of potential and displacement at $z=d/2$ requires $\varepsilon V'=-qV$ there, hence

$$C=\frac{2\rho X}{1-\rho X},\quad \rho=\frac{\varepsilon-1}{\varepsilon+1},\quad X=e^{-qd},\qquad
W=\frac{2\pi}{\varepsilon q}\,\frac{1+\rho X}{1-\rho X}.$$

Setting $X\simeq1-qd$ gives $\epsilon(q)\simeq1+2\rho qd/(1-\rho^2)$, so $r_0=d(\varepsilon-1/\varepsilon)/2$. The example needs $\varepsilon=13.4$. This $r_0$ is the slope seen by a charge in the middle plane. It exceeds $2\pi\alpha=d(\varepsilon-1)/2$, here 37.2 Å, the value given by the in-plane polarizability of the slab.

With $\varepsilon$ matched to the mid-plane slope, thickness changes the central-cell energy at $N=12$ by only $+1.0\%$, but raises $U$ from 1.100 to 1.307 eV. Matching $2\pi\alpha=40$ Å instead, with $\varepsilon=14.3$, changes the central-cell energy by $-2.4\%$, so the effect is a few per cent at most and its sign depends on the matching. For this charge and grid the linear law is therefore adequate in the central cell, but not over the whole plane. With slab screening at nonzero $q$, the errors at $N=24$ are 0.281 eV for the bare average, −0.039 eV for the analytic cell and −0.003 eV for the auxiliary weight: the same ranking as before.

In this example the surroundings and free carriers can change the central-cell energy much more than the thickness does. An SiO$_2$-like substrate with vacuum above, $\kappa=2.45$, lowers the $N=12$ central energy from 0.577 to 0.346 eV; formula (1) includes this. Free carriers break the linear law itself. In the long-wavelength static limit they change the denominator of $W$ to $q+r_0q^2+q_s$, with $q_s=2\pi\,\partial n/\partial\mu$ in atomic units. For a parabolic band with density of states $D$, $n=Dk_BT\ln(1+e^{\mu/k_BT})$ gives $\partial n/\partial\mu=D(1-e^{-n/Dk_BT})$. At 300 K, with mass $0.5\,m_e$, degeneracy 4 and a carrier density of $10^{12}$ cm$^{-2}$, the central energy drops to about 0.13 eV. A reduction of 10% already occurs near $6\times10^9$ cm$^{-2}$. These carrier figures are size estimates, because the response is held at its $q\to0$ value across the cell. With the wave-vector-dependent static response of the same non-interacting band, the energy at $10^{12}$ cm$^{-2}$ is about 0.14 eV, roughly 10% higher, and the density for a 10% reduction changes by only about 2%.

Frequency dependence and screening off-diagonal in reciprocal-lattice vectors are left out, so $U$ is a benchmark for the integration and not a predicted property of MoS$_2$. The remaining grids are listed in the numerical output.

## Values computed for the example and the checks

```
lattice constant a = 3.2 angstrom
screening length r0 = 40.0 angstrom
layer thickness d = 6.0 angstrom
Gaussian charge width s = 1.5 angstrom
auxiliary width sigma = 3.0 angstrom
single point q0 = 0.001 1/angstrom
e^2/(4 pi eps0) = 14.3996 eV angstrom
lattice constant M = 4.21342, cell constant m = 3.80570
M - m = 0.40772, (M-m)/M = 0.0968
plateau constant K = 0.17338
plateau error size K e^2/r0 = 0.0624 eV
test r0=2 angstrom: aux error ratio N=48/N=96 = 8.002
N=12: spacing dq = 0.18894 1/angstrom
N=12: cell area A = 0.030915 1/angstrom^2
N=12: cell average Wbar = 736.31 eV angstrom^2
N=12: central part of U, hexagon = 0.57659 eV
N=12: disc radius R = 0.09920 1/angstrom
N=12: central part of U, disc = 0.57707 eV
N=12: central part of U, unscreened = 1.42710 eV
benchmark U, linear law = 1.10024 eV
errors in eV: N, r0*dq | omit, point, bare, cell, aux
   6  15.115 |  -0.82937  271.66984   2.02484  -0.04152  -0.038470
  12   7.557 |  -0.62170   67.50310   0.80540  -0.04511  -0.007964
  24   3.779 |  -0.43097   16.60023   0.28258  -0.03777  -0.001480
  48   1.889 |  -0.27469    3.98311   0.08208  -0.02686  -0.000240
  96   0.945 |  -0.16135    0.90310   0.01704  -0.01650  -0.000034
 192   0.472 |  -0.08875    0.17736   0.00044  -0.00908  -0.000005
 384   0.236 |  -0.04674    0.01978  -0.00215  -0.00470  -0.000001
decay exponent omit: N=6-12 0.42, N=192-384 0.92
decay exponent cell: N=6-12 -0.12, N=192-384 0.95
decay exponent aux: N=6-12 2.27, N=192-384 2.98
bare error changes sign near N = 222 (leading terms)
point q0=0.01 1/angstrom, error in eV: N=24 0.8342, N=48 0.0416, N=96 -0.0823
slab dielectric constant = 13.408
slab r0 from small q = 39.999 angstrom
benchmark U, slab = 1.30666 eV
slab errors in eV: N | omit, bare, cell, aux
  12 |  -0.62754   0.79956  -0.05095  -0.013799
  24 |  -0.43230   0.28126  -0.03910  -0.002808
  48 |  -0.27495   0.08183  -0.02712  -0.000499
  96 |  -0.16139   0.01700  -0.01654  -0.000076
N=12 central part with thickness = 0.58234 eV (+1.00 %)
N=12 central part, substrate kappa=2.45: 0.34634 eV
carriers: T = 300 K, mass = 0.5 m_e, degeneracy = 4
N=12 central part, 1e+12 carriers/cm2: 0.12551 eV
density lowering central part by 10 % = 6.00e+09 1/cm2
```
